# Sommerfeld expansions of the free electron gas, with sodium and aluminium

## Low-temperature thermodynamics of the free electron gas

Suppose the energy of a warm electron gas is computed by smearing the Fermi step while the chemical potential stays at its zero-temperature value. When \(k_BT\) is small compared with the Fermi energy, the thermal energy then comes out half as large again as it should, because the smeared distribution holds more electrons than the gas contains. Classical equipartition fails far more badly: it assigns each electron a heat capacity of \(\tfrac32 k_B\), whereas the free-gas value for sodium at room temperature is under three per cent of that. Both faults are cured by an expansion in temperature that keeps the number of electrons fixed.

### The gas and its density of states

Consider \(N\) non-interacting spin-\(\tfrac12\) electrons in a cube of fixed volume \(V\), with density \(n=N/V\). Energies are measured from the bottom of the band, \(\varepsilon=\hbar^2k^2/2m_e\). Periodic boundary conditions allow one wave vector per volume \((2\pi)^3/V\) of \(k\)-space, and each holds two spins. Filling a sphere of radius \(k_F\) gives

\[
N=2\,\frac{V}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{Vk_F^3}{3\pi^2},\qquad
k_F^3=3\pi^2n,\qquad E_F=\frac{\hbar^2k_F^2}{2m_e}. \tag{1}
\]

The number of states below \(\varepsilon\) is proportional to \(k^3\), hence to \(\varepsilon^{3/2}\), and equals \(N\) at \(E_F\). It is therefore \(N(\varepsilon/E_F)^{3/2}\), and its derivative is the density of states

\[
g(\varepsilon)=\frac{3N}{2}\,\frac{\varepsilon^{1/2}}{E_F^{3/2}},\qquad
\int_0^{\varepsilon}g\,d\varepsilon'=\tfrac23\,\varepsilon\, g(\varepsilon). \tag{2}
\]

At zero temperature the energy is \(U_0=\int_0^{E_F}\varepsilon g\,d\varepsilon=\tfrac35NE_F\).

Write \(\tau=k_BT\), \(t=\tau/E_F\) and \(x=(\varepsilon-\mu)/\tau\). The mean occupation of a state is \(f=1/(e^x+1)\), so that

\[
N=\int_0^\infty g f\,d\varepsilon,\qquad U=\int_0^\infty \varepsilon g f\,d\varepsilon. \tag{3}
\]

The first equation fixes \(\mu(T)\). Replacing sums by integrals requires the spacing between distinct levels near \(E_F\) to be smaller than \(\tau\) by a good margin. In the periodic cube the levels form degenerate shells, about \(E_F(8\pi/3N)^{2/3}\) apart, and this gap, not the much smaller mean spacing \(1/g(E_F)\), is the scale that counts: for \(N\approx6.7\times10^4\) the entropy at \(\tau=100/g(E_F)\) is still about 40 per cent below the continuum value. The limit of a large system is thus taken before \(t\to0\); a finite sample cooled below its level spacing does not obey what follows.

### Integrals over the Fermi function

Both integrals in (3) have the form \(I=\int_0^\infty Hf\,d\varepsilon\), where \(H\) is a power of \(\varepsilon\). Let \(K(\varepsilon)=\int_0^\varepsilon H\,d\varepsilon'\) and integrate by parts. The boundary term \(Kf\) vanishes at \(\varepsilon=0\) because \(K(0)=0\), and at infinity because \(f\) decays exponentially. Since

\[
-\frac{df}{d\varepsilon}=\frac1\tau\,p(x),\qquad p(x)=\frac{e^x}{(e^x+1)^2}=\frac{1}{4\cosh^2(x/2)},
\]

and \(d\varepsilon=\tau\,dx\), the result is

\[
I=\int_{-\mu/\tau}^{\infty}K(\mu+\tau x)\,p(x)\,dx. \tag{4}
\]

The weight \(p\) is an even peak, a few units wide in \(x\). At low temperature only the behaviour of \(K\) near \(\mu\) matters, which suggests a Taylor expansion.

The square root in \(g\) is not analytic at \(\varepsilon=0\), so the expansion needs some care. For \(|\tau x|\le\mu/2\), Taylor's theorem represents \(K\) by a polynomial of degree five in \(\tau x\), with a remainder bounded by a constant times \((\tau x)^6\). This contributes an error \(O(\tau^6)\). For \(|\tau x|>\mu/2\), the bound \(p\le e^{-|x|}\) makes the contributions of \(K\) and of the polynomial at most of order \(e^{-\mu/2\tau}\), up to powers of \(\tau\). The polynomial can therefore be integrated over the whole line, where its odd terms vanish.

The even moments follow from one integral. For \(|a|<1\), take \(u=f\) as variable. Then \(e^x=(1-u)/u\) and \(p\,dx=-du\), with \(u\) running from 1 to 0:

\[
\int_{-\infty}^{\infty}e^{ax}p\,dx=\int_0^1u^{-a}(1-u)^a\,du
=\Gamma(1-a)\Gamma(1+a)=\frac{\pi a}{\sin\pi a}. \tag{5}
\]

The integral over \(u\) is a beta function with denominator \(\Gamma(2)=1\). The last step uses \(\Gamma(1+a)=a\Gamma(a)\) and the reflection formula \(\Gamma(a)\Gamma(1-a)=\pi/\sin\pi a\). With \(z=\pi a\),

\[
\frac{z}{\sin z}=\frac{1}{1-z^2/6+z^4/120-\dots}
=1+\frac{z^2}{6}+\Big(\frac1{36}-\frac1{120}\Big)z^4+\dots
=1+\frac{z^2}{6}+\frac{7z^4}{360}+\dots
\]

Expanding \(e^{ax}\) on the left of (5) shows that the coefficient of \(a^{j}\) is \(\int x^{j}p\,dx/j!\). This is the combination that multiplies \(\tau^jK^{(j)}(\mu)\) in the Taylor series. Because \(K''=H'\) and \(K''''=H'''\),

\[
\int_0^\infty Hf\,d\varepsilon=\int_0^\mu H\,d\varepsilon+\frac{\pi^2}{6}\tau^2H'(\mu)+\frac{7\pi^4}{360}\tau^4H'''(\mu)+O(\tau^6). \tag{6}
\]

This is the Sommerfeld formula. It is an asymptotic statement: it gives the order of the error after a fixed number of terms as \(\tau\to0\), and does not claim that the continued series converges.

The case \(H=\varepsilon^2\) makes an exponentially small term visible. Here \(K=\varepsilon^3/3\) is a cubic polynomial, so integration over the whole line gives \(\mu^3/3+\pi^2\tau^2\mu/3\) with no further powers. The true integral (4) starts at \(x=-\mu/\tau\), so the part below must be subtracted. There \(p\approx e^x\), and with \(x=-\mu/\tau-s\) the correction is

\[
-\int_0^\infty\frac{(-\tau s)^3}{3}\,e^{-\mu/\tau-s}\,ds
=\frac{\tau^3}{3}\,3!\,e^{-\mu/\tau}=2\tau^3e^{-\mu/\tau}.
\]

For \(\mu=1\) and \(\tau=0.1\) this is \(9.0800\times10^{-8}\); quadrature gives \(9.0799\times10^{-8}\).

### Chemical potential

Measure energies in units of \(E_F\) and let \(m=\mu/E_F\). For the number of electrons, \(H=\tfrac32\varepsilon^{1/2}\) per electron, and

\[
K=m^{3/2},\qquad K''=\tfrac34m^{-1/2},\qquad K''''=\tfrac9{16}m^{-5/2}.
\]

Formula (6) turns the condition of fixed \(N\) into

\[
1=m^{3/2}+\frac{\pi^2}{8}t^2m^{-1/2}+\frac{7\pi^4}{640}t^4m^{-5/2}+O(t^6). \tag{7}
\]

At \(t=0\) this gives \(m=1\). Set \(m=1+\alpha t^2+\beta t^4+O(t^6)\). To the order needed,

\[
m^{3/2}=1+\tfrac32\alpha t^2+\big(\tfrac32\beta+\tfrac38\alpha^2\big)t^4,\qquad
m^{-1/2}=1-\tfrac12\alpha t^2.
\]

The terms in \(t^2\) require \(\tfrac32\alpha+\pi^2/8=0\), so \(\alpha=-\pi^2/12\). The terms in \(t^4\) require

\[
0=\tfrac32\beta+\tfrac38\alpha^2-\frac{\pi^2}{16}\alpha+\frac{7\pi^4}{640}
=\tfrac32\beta+\pi^4\Big(\frac1{384}+\frac1{192}+\frac7{640}\Big)
=\tfrac32\beta+\frac{3\pi^4}{160}.
\]

Hence \(\beta=-\pi^4/80\), and

\[
\frac{\mu}{E_F}=1-\frac{\pi^2}{12}t^2-\frac{\pi^4}{80}t^4+O(t^6). \tag{8}
\]

The negative sign has a simple origin. Thermal smearing is symmetric about \(\mu\), but the density of states grows with energy. At fixed \(\mu\), more electrons would appear above \(\mu\) than are removed from below it, so \(\mu\) must fall to keep \(N\) unchanged.

### Energy

For the energy per electron, \(H=\tfrac32\varepsilon^{3/2}\) in the same units, and

\[
K=\tfrac35m^{5/2},\qquad K''=\tfrac94m^{1/2},\qquad K''''=-\tfrac9{16}m^{-3/2}.
\]

Formula (6) gives

\[
\frac{U}{NE_F}=\frac35m^{5/2}+\frac{3\pi^2}{8}t^2m^{1/2}-\frac{7\pi^4}{640}t^4m^{-3/2}+O(t^6). \tag{9}
\]

Now insert (8), using

\[
\tfrac35m^{5/2}=\tfrac35+\tfrac32\alpha t^2+\big(\tfrac32\beta+\tfrac98\alpha^2\big)t^4,\qquad
m^{1/2}=1+\tfrac12\alpha t^2.
\]

The coefficient of \(t^2\) is

\[
\tfrac32\alpha+\frac{3\pi^2}{8}=-\frac{\pi^2}{8}+\frac{3\pi^2}{8}=\frac{\pi^2}{4}.
\]

Leaving out the shift of \(\mu\) would leave \(3\pi^2/8\), which is the 50 per cent error described at the start. The coefficient of \(t^4\) is

\[
\tfrac32\beta+\tfrac98\alpha^2+\frac{3\pi^2}{16}\alpha-\frac{7\pi^4}{640}
=\frac{\pi^4}{640}(-12+5-10-7)=-\frac{3\pi^4}{80}.
\]

Therefore

\[
\frac{U}{NE_F}=\frac35+\frac{\pi^2}{4}t^2-\frac{3\pi^4}{80}t^4+O(t^6). \tag{10}
\]

In terms of the density of states, the leading thermal energy is \((\pi^2/6)\,g(E_F)\,\tau^2\). About \(g(E_F)\tau=\tfrac32Nt\) electrons lie within \(\tau\) of the Fermi level, and each can gain an energy of order \(\tau\). This count gives the scaling only. The active window is several \(\tau\) wide: states within \(\tau\) of \(\mu\) supply about a fifth of the thermal energy, and states within \(5\tau\) about 95 per cent. Electrons many \(\tau\) below \(\mu\) are blocked by the exclusion principle, since the states within their thermal reach are already filled.

### Entropy and heat capacity

In the grand canonical description each one-electron state is occupied independently, with probability \(f\). For a large system the resulting entropy per electron agrees with that at fixed \(N\). Hence

\[
S=k_B\int_0^\infty g\,s\,d\varepsilon,\qquad s=-f\ln f-(1-f)\ln(1-f). \tag{11}
\]

From \(1-f=1/(1+e^{-x})\) and \(f=e^{-x}(1-f)\),

\[
\ln(1-f)=-\ln(1+e^{-x}),\qquad \ln f=-x-\ln(1+e^{-x}),
\]

so \(s=xf+\ln(1+e^{-x})\). The first term contributes \(\int gxf\,d\varepsilon=(U-\mu N)/\tau\). For the second, integrate by parts with (2) and \(d\ln(1+e^{-x})/d\varepsilon=-f/\tau\). The boundary terms vanish, leaving

\[
\int_0^\infty g\ln(1+e^{-x})\,d\varepsilon=\frac1\tau\int_0^\infty\tfrac23\,\varepsilon gf\,d\varepsilon=\frac{2U}{3\tau}.
\]

Adding the two parts and multiplying by \(\tau=k_BT\) gives

\[
TS=\tfrac53U-\mu N. \tag{12}
\]

No low-temperature approximation has entered (12). Divide it by \(NE_Ft\) and insert (8) and (10). The constants cancel, \(\tfrac53\cdot\tfrac35-1=0\), so the entropy vanishes as \(T\to0\). What remains is

\[
\frac{S}{Nk_B}=\Big(\frac{5\pi^2}{12}+\frac{\pi^2}{12}\Big)t+\Big(-\frac{\pi^4}{16}+\frac{\pi^4}{80}\Big)t^3+O(t^5)
=\frac{\pi^2}{2}t-\frac{\pi^4}{20}t^3+O(t^5). \tag{13}
\]

The heat capacity at fixed volume is the temperature derivative of (10). An error term may not be differentiated without a reason. Here the integral (4) can be differentiated with respect to \(\tau\) and \(\mu\) first, and the same Taylor argument applied afterwards, so the differentiated series is valid:

\[
\frac{C_V}{Nk_B}=\frac{\pi^2}{2}t-\frac{3\pi^4}{20}t^3+O(t^5). \tag{14}
\]

The thermodynamic relation \(C_V=T(\partial S/\partial T)_V\), applied to (13), gives the same two terms.

### How small must \(t\) be?

At \(t=0.1\), well above the values met below, the truncated series can be compared with quadrature of (3) and (11):

| Quantity | one correction | two corrections | quadrature |
|---|---|---|---|
| \(\mu/E_F\) | 0.991775 | 0.991654 | 0.991641 |
| \(U/NE_F\) | 0.624674 | 0.624309 | 0.624283 |
| \(S/Nk_B\) | 0.493480 | 0.488610 | 0.488306 |

For the entropy, "one correction" means the linear term alone. Its error is 1.1 per cent of the quadrature value, and the cubic term reduces this to 0.06 per cent. The expansion requires \(\tau\ll\mu\) and loses its basis when \(\tau\) approaches \(E_F\). The numerical check also confirms the powers of \(t\) in the first omitted terms.

### Sodium and aluminium

The density enters through \(r_s\), the radius in Bohr radii \(a_0\) of a sphere holding one electron: \(1/n=\tfrac43\pi(r_sa_0)^3\). Rough two-figure inputs are used: \(r_s=3.9\) with one conduction electron per atom for sodium, and \(r_s=2.1\) with three for aluminium. The melting temperatures are taken as roughly 370 K and 930 K, and room temperature as 300 K. "Melting" refers to the solid side, with the density unchanged. Extra digits in the arithmetic serve only to make it reproducible.

For sodium, \(n=27.16\ \mathrm{nm^{-3}}\), and (1) gives \(E_F=3.295\) eV, or \(E_F/k_B=38233\) K. At room temperature

\[
t=\frac{300}{38233}=0.007847,\qquad t^2=6.157\times10^{-5}.
\]

The leading terms of (8), (10) and (13) become

\[
\mu-E_F=-0.8225\times6.157\times10^{-5}\times3295\ \mathrm{meV}=-0.167\ \mathrm{meV},
\]
\[
\frac{U-U_0}{N}=2.467\times6.157\times10^{-5}\times3295\ \mathrm{meV}=0.500\ \mathrm{meV},
\]
\[
\frac{S}{N}=4.935\times0.007847\,k_B=0.0387\,k_B.
\]

For aluminium, \(n=173.96\ \mathrm{nm^{-3}}\), \(E_F=11.363\) eV and \(E_F/k_B=131865\) K. The same steps give the other rows below. The last column is the entropy in J/(K mol) per mole of atoms, obtained by multiplying \(S/Nk_B\) by the gas constant and the number of conduction electrons per atom.

| Case | \(t\) | \(\mu-E_F\) (meV) | \((U-U_0)/N\) (meV) | \(S/N\) (\(k_B\)) | molar \(S\) |
|---|---|---|---|---|---|
| Na, 300 K | 0.0078 | −0.17 | 0.50 | 0.039 | 0.32 |
| Na, 370 K | 0.0097 | −0.25 | 0.76 | 0.048 | 0.40 |
| Al, 300 K | 0.0023 | −0.048 | 0.15 | 0.011 | 0.28 |
| Al, 930 K | 0.0071 | −0.46 | 1.4 | 0.035 | 0.87 |

Both gases remain strongly degenerate up to melting. The heat capacity per electron is 2.6 and 3.2 per cent of \(\tfrac32k_B\) for sodium at the two temperatures, and 0.75 and 2.3 per cent for aluminium. At 300 K an electron in aluminium carries less than a third of the entropy of one in sodium, but three electrons per atom bring the molar values close together.

The \(t^4\) term of \(\mu\) is below \(4\times10^{-5}\) meV in magnitude in these four cases, so the leading terms suffice. The rough inputs matter far more: \(E_F\propto r_s^{-2}\), so a one per cent change in \(r_s\) alters \(E_F\) by about two per cent. The room-temperature densities correspond to \(r_s\approx4.0\) for sodium and \(2.07\) for aluminium. These move \(E_F\) by about \(-4.5\) and \(+2.6\) per cent, and the molar entropies at 300 K to 0.34 and 0.27, so the second digit in the table is not secure.

The condition of fixed volume matters too. By (1), \(E_F\propto V^{-2/3}\), so a small expansion \(\delta V\) changes \(E_F\) by the fraction \(-\tfrac23\,\delta V/V\). Equating this to the leading thermal shift \(-\pi^2t^2/12\) gives

\[
\frac{\delta V}{V}=\frac{\pi^2}{8}t^2. \tag{15}
\]

This is \(1.2\times10^{-4}\) for sodium at 370 K and \(6.1\times10^{-5}\) for aluminium at 930 K. Near these temperatures sodium expands by roughly \(2\times10^{-4}\) of its volume per kelvin and aluminium by roughly \(1\times10^{-4}\). Within this model, therefore, in these two cases expansion over roughly half a kelvin lowers \(\mu\) by as much as the whole thermal shift at fixed volume. Equation (8) alone does not describe \(\mu\) in a metal heated at constant pressure.

The tabulated values are free-gas estimates. They leave out the lattice potential, the interactions between electrons and the coupling of electrons to lattice vibrations, all of which can change the linear term in the heat capacity. With the inputs above its coefficient \(C_V/T\) is 1.07 mJ/(K\(^2\) mol) for sodium and 0.93 for aluminium, whereas the values measured at low temperature are roughly 1.4 for both metals. They also omit the entropy of lattice vibrations and the entropy of melting itself.

## Table of computed values

```
box count / Fermi-sphere formula: 0.99924
box mean energy / E_F at T=0: 0.59969
peak moment 2 / 2!: 1.644934
peak moment 4 / 4!: 1.894066
H=e^2 tail, mu=1, kT=0.1: 9.0799e-08
leading tail formula: 9.0800e-08
error powers mu, U, S: 6.022, 6.020, 5.019
t=0.1: leading correction, two corrections, quadrature
  mu/E_F: 0.991775, 0.991654, 0.991641
  U/(N E_F): 0.624674, 0.624309, 0.624283
  S/(N k_B): 0.493480, 0.488610, 0.488306
Na: r_s = 3.9 a0, electrons/atom = 1
  density: 27.16 nm^-3
  E_F: 3.295 eV
  T_F: 38233 K
 Na at 300 K: t = 0.007847
  mu-E_F series: -0.166853 meV
  mu-E_F quadrature: -0.166853 meV
  t^4 part of mu: -1.52e-05 meV
  (U-U0)/N: 0.50047 meV
  S/N series, quad.: 0.038719, 0.038719 k_B
  S: 0.3219 J/(K mol atoms)
  C_V/N: 0.038714 k_B = 2.581 % of 3/2 k_B
  equivalent dV/V: 7.596e-05
 Na at 370 K: t = 0.009677
  mu-E_F series: -0.253814 meV
  mu-E_F quadrature: -0.253814 meV
  t^4 part of mu: -3.52e-05 meV
  (U-U0)/N: 0.76123 meV
  S/N series, quad.: 0.047752, 0.047752 k_B
  S: 0.3970 J/(K mol atoms)
  C_V/N: 0.047743 k_B = 3.183 % of 3/2 k_B
  equivalent dV/V: 1.155e-04
Al: r_s = 2.1 a0, electrons/atom = 3
  density: 173.96 nm^-3
  E_F: 11.363 eV
  T_F: 131865 K
 Al at 300 K: t = 0.002275
  mu-E_F series: -0.048373 meV
  mu-E_F quadrature: -0.048373 meV
  t^4 part of mu: -3.71e-07 meV
  (U-U0)/N: 0.14512 meV
  S/N series, quad.: 0.011227, 0.011227 k_B
  S: 0.2800 J/(K mol atoms)
  C_V/N: 0.011227 k_B = 0.748 % of 3/2 k_B
  equivalent dV/V: 6.385e-06
 Al at 930 K: t = 0.007053
  mu-E_F series: -0.464899 meV
  mu-E_F quadrature: -0.464899 meV
  t^4 part of mu: -3.42e-05 meV
  (U-U0)/N: 1.39449 meV
  S/N series, quad.: 0.034802, 0.034802 k_B
  S: 0.8681 J/(K mol atoms)
  C_V/N: 0.034798 k_B = 2.320 % of 3/2 k_B
  equivalent dV/V: 6.136e-05
```
